**Nucleation time in a semi-infinite line**

**Statement.** A metal line occupies x ≥ 0 and is closed to atoms at its cathode end x = 0. Its hydrostatic stress is σ₀ everywhere when a constant current is switched on at t = 0. With constant stress diffusivity κ and constant electromigration gradient G, the stress at the end is

σ(0,t) = σ₀ + 2√(κt/π) G.

If a void nucleates when the stress first reaches σ_c > σ₀, the nucleation time is

t_nuc = π kT Ω (σ_c − σ₀)² / [4 D_a B (Z* e ρ j)²].

At fixed temperature and fixed stresses σ₀ and σ_c, t_nuc varies as j⁻², which is a Black exponent of two. No length enters, because the line has no second end.

**Conventions.** Tension is positive. Electrons enter at x = 0 and flow towards +x. The current density j is a magnitude. The net electromigration force on an atom is Z*eρj along the electron flow, with Z* > 0, e the elementary charge and ρ the resistivity. Ω is the atomic volume, D_a the atomic diffusivity, k the Boltzmann constant and T the absolute temperature. B is the modulus that links a loss of atoms to a rise of stress. The two abbreviations are

κ = D_a B Ω/(kT),  G = Z* e ρ j/Ω.

The proof is the chain of problems below.

**Problem 1. The stress equation**

Let the chemical potential of an atom be μ = μ₀ − Ωσ, and let the number C of atoms per unit volume of the line obey dσ = −B dC/C. Show that, to first order in the change of C,

∂σ/∂t = κ ∂/∂x (∂σ/∂x + G),

and that a closed end requires ∂σ/∂x = −G.

**Solution.** Two forces act on an atom in the +x direction. The gradient of μ gives −∂μ/∂x = Ω ∂σ/∂x, and the current gives Z*eρj = ΩG. By the Einstein relation the drift velocity is D_a/(kT) times the force. With C = 1/Ω in the prefactor, the flux is

J = (D_a/(ΩkT)) (Ω ∂σ/∂x + ΩG) = (D_a/(kT)) (∂σ/∂x + G).

Conservation of atoms reads ∂C/∂t = −∂J/∂x. The link between C and σ gives, to the same order, ∂σ/∂t = −BΩ ∂C/∂t. Together,

∂σ/∂t = BΩ ∂J/∂x = (D_a B Ω/(kT)) ∂/∂x (∂σ/∂x + G).

The prefactor is κ. A closed end has J = 0, so ∂σ/∂x = −G there. The stress falls in the direction of electron flow, and its gradient then holds the electromigration force in balance.

Since G does not depend on x, it drops out of the equation inside the line and acts through the end condition.

**Problem 2. Modulus and thermal stress of a rigidly confined line**

A cubic metal with elastic constants C₁₁ and C₁₂ fills a cavity in rigid surroundings and adheres to them. The linear expansion coefficients are α_m for the metal and α_s for the surroundings. The line is free of stress at a temperature higher than T by ΔT. Atoms are removed in such a way that the lost volume is shared equally among the three axes. Show that, in linear elasticity,

B = (C₁₁ + 2C₁₂)/3,  σ₀ = (C₁₁ + 2C₁₂)(α_m − α_s) ΔT.

**Solution.** Let the elastic strain be the same, ε, along the three cube axes, without shear. Hooke's law gives for each normal stress

C₁₁ε + C₁₂ε + C₁₂ε = (C₁₁ + 2C₁₂) ε.

The stress is hydrostatic. An equal strain along three perpendicular axes is unchanged by rotation, so the result does not depend on the orientation of a grain.

*Modulus.* Remove the fraction δ = −dC/C of the atoms. The stress-free volume of the remaining metal is smaller by the fraction δ, but the cavity keeps its volume. The metal is therefore stretched by ε = δ/3 along each axis, and dσ = (C₁₁ + 2C₁₂)δ/3. Comparison with dσ = Bδ gives B.

*Thermal stress.* On cooling by ΔT the free metal would shrink by α_mΔT along each axis, while the cavity shrinks by α_sΔT. The difference is the elastic strain ε = (α_m − α_s)ΔT, and Hooke's law gives σ₀. For α_m > α_s the stress after cooling is tensile.

**Problem 3. Stress in the semi-infinite line**

Solve the equation of Problem 1 for x > 0 with σ = σ₀ at t = 0, a closed end at x = 0, and σ → σ₀ for x → ∞. Show that σ = σ₀ + U(x,t) with

U(x,t) = G [2√(κt/π) exp(−x²/(4κt)) − x erfc(x/(2√(κt)))].

**Solution.** Put g = −∂σ/∂x. Differentiating the stress equation with respect to x gives

∂g/∂t = κ ∂²g/∂x²,  g(0,t) = G,  g(x,0) = 0.

Try g = G f(η) with η = x/(2√(κt)). The equation becomes f″ + 2ηf′ = 0, so f′ is proportional to exp(−η²). The conditions f(0) = 1 and f(∞) = 0 fix f = erfc η. Hence

g = G erfc(x/(2√(κt))).

The excess stress vanishes far away, so U is the integral of g from x to infinity. With

∫ from η to ∞ of erfc(y) dy = exp(−η²)/√π − η erfc(η)

and dx = 2√(κt) dη, this gives the stated U.

It remains to check that U itself obeys the stress equation. The combination ∂U/∂t − κ ∂²U/∂x² has zero x-derivative, because g obeys the diffusion equation. It vanishes for x → ∞ and is therefore zero everywhere.

At the end of the line,

U(0,t) = 2√(κt/π) G.

*Check by counting atoms.* Far from the end the stress gradient vanishes and the flux is D_aG/(kT). No atoms enter at x = 0, so after time t the number missing per unit area is D_aGt/(kT). From the stress, the same number is the integral of U/(BΩ) over x. The integral of U must therefore be κGt, and direct integration of the stated U gives this value.

**Problem 4. Nucleation time, current exponent and thermal stress**

A void nucleates where and when σ first reaches σ_c > σ₀. Find the place, the time t_nuc, and the logarithmic sensitivities of t_nuc to j and, for σ₀ > 0, to σ₀.

**Solution.** From Problem 3, ∂U/∂x = −G erfc(x/(2√(κt))) is negative, so at each time the stress is largest at x = 0. Also

∂U/∂t = G √(κ/(πt)) exp(−x²/(4κt)) > 0,

so the stress at the end rises steadily and passes σ_c once. The void nucleates at the cathode end when

σ_c − σ₀ = 2√(κt_nuc/π) G,

which gives

t_nuc = π(σ_c − σ₀)²/(4G²κ).

Now insert G² = (Z*eρj)²/Ω² and κ = D_aBΩ/(kT). Two powers of Ω move to the numerator and one to the denominator, leaving

t_nuc = π kT Ω (σ_c − σ₀)² / [4 D_a B (Z* e ρ j)²].

*Current.* With all other quantities fixed, −∂ln t_nuc/∂ln j equals two.

*Thermal stress.* With all other quantities fixed,

−∂ln t_nuc/∂ln σ₀ = 2σ₀/(σ_c − σ₀).

This exceeds the sensitivity to j when σ₀ > σ_c/2. A small relative increase of σ₀ then shortens the nucleation time more than the same relative increase of j. Compared with a line that starts without stress, the time is multiplied by (1 − σ₀/σ_c)².

**Problem 5. When a finite line behaves as a semi-infinite one**

Close the line also at x = L. Let u(x,t) be the excess of the stress over σ₀ in this line. Show that

(a) 0 < U(0,t) − u(0,t) < 2U(L,t) for t > 0;

(b) a void nucleates at the cathode end if and only if GL/2 > σ_c − σ₀.

**Solution.** (a) Build u from shifted and reflected copies of U:

u(x,t) = Σ (−1)ⁿ [U(nL + x, t) − U((n+1)L − x, t)],  n = 0, 1, 2, …

Each term obeys the diffusion equation and vanishes at t = 0. With g(x,t) = G erfc(x/(2√(κt))) as in Problem 3, the slope at x = 0 is

−∂u/∂x = Σ (−1)ⁿ [g(nL,t) + g((n+1)L,t)].

Neighbouring terms cancel and g(0,t) = G remains. The same sum appears at x = L. Both ends are therefore closed, and u is the required solution. At the cathode end,

u(0,t) = U(0,t) − 2[U(L,t) − U(2L,t) + U(3L,t) − …].

U is positive and falls with x towards zero, so the alternating sum in the bracket lies between 0 and U(L,t). This proves (a). The second end lowers the stress at the cathode, so a finite line never nucleates its void there earlier than the semi-infinite line does.

(b) The steady state with both ends closed has slope −G. The integral of u over the line stays zero, because no atoms leave. The steady state is therefore G(L/2 − x). Its cosine series on 0 < x < L contains odd n with coefficients 4GL/(n²π²). Since u = 0 at t = 0, each of these terms is subtracted at the start and then decays:

u(0,t) = GL [1/2 − (4/π²) Σ exp(−n²π²κt/L²)/n²],  n = 1, 3, 5, …

This rises steadily towards GL/2 without reaching it at finite time. The level σ_c − σ₀ is passed if and only if it lies below GL/2. In terms of current density and length the condition is

Z*eρjL/2 > Ω(σ_c − σ₀).

As jL falls towards equality of the two sides, the nucleation time grows without bound. The law j⁻² therefore belongs to the premise that the second end is far away, in the sense that 2U(L,t_nuc) is small compared with σ_c − σ₀.

**Problem 6. Copper at 105 °C with large tensile thermal stress**

A copper line of length 200 μm, closed at both ends, carries 10⁶ A/cm² at 105 °C. Find its thermal stress, its nucleation time, and the part played by the thermal stress.

**Data.** The compiled values for copper are C₁₁ = 168.3 GPa and C₁₂ = 121.2 GPa (room temperature; Blaschke) and a linear expansion coefficient of 16.5 ppm/K (293 K; Kaye and Laby Online). The model holds them constant up to the stress-free temperature.

The remaining parameters are assumed:

- rigid surroundings with expansion coefficient α_s = 3 ppm/K
- stress-free temperature 60 K above the operating temperature
- critical stress σ_c = 500 MPa
- atomic volume Ω = 0.012 nm³
- effective charge number Z* = 1
- resistivity ρ = 30 V nm/A
- diffusivity D_a = 10⁻²⁰ m²/s at the operating temperature

The results below are those of this model line.

**Solution.** *Thermal stress.* Problem 2 gives

B = 137 GPa,  σ₀ = 333 MPa.

The thermal stress is tensile and exceeds half the critical stress. The current has to supply the remaining σ_c − σ₀ = 167 MPa.

*Transport.* With T = 378.15 K,

κ = 3.15 × 10⁻¹⁸ m²/s,  G = 4.01 MPa/μm.

*Semi-infinite line.* Problem 4 gives

t_nuc = 4.36 × 10⁸ s,

or 13.8 years of 365.25 days.

*Second end.* Here GL/2 = 401 MPa, which is larger than σ_c − σ₀, so a void does nucleate. At t_nuc the bound of Problem 5(a) limits the relative loss of current-induced stress to

2U(L,t_nuc)/U(0,t_nuc) = 7.8 × 10⁻⁵.

Solving the series of Problem 5(b) for the time at which u(0,t) = σ_c − σ₀ gives a nucleation time longer than t_nuc by the fraction 1.6 × 10⁻⁴. The semi-infinite formula therefore serves for this line.

*Part played by the thermal stress.* In a semi-infinite line, removing σ₀ would multiply the nucleation time by

(1 − σ₀/σ_c)⁻² = 8.93.

In the line of 200 μm the effect is stronger. Without thermal stress the current would have to supply the full 500 MPa, but GL/2 is smaller than that. By Problem 5(b), no void would then nucleate at the cathode end. The thermal stress thus decides whether this model line nucleates a void at all.

*Sensitivity.* The logarithmic sensitivity of t_nuc to thermal stress is 2σ₀/(σ_c − σ₀) = 3.98, which is larger than that to the current density. In the semi-infinite formula, doubling j at the same temperature divides the time by four, to 3.45 years.